Linearization error of LAPW energies in the empty fcc lattice

Linearization error of LAPW in the empty fcc lattice

**Problem**

Use Rydberg units, H = −∇², with lengths in bohr. The potential is zero in an fcc cell of volume Ω = a³/4 containing one sphere of radius R, so the exact states are ψ_K = Ω^(−1/2) e^{iK·r} with K = k + G and ε = K². Let u_l(r,E) be the regular solution of (h_l − E)u_l = 0, h_l = −r⁻² ∂_r r² ∂_r + l(l+1)/r², normalized by ⟨u|u⟩ = 1 with ⟨f|g⟩ = ∫₀^R f g r² dr. Dots denote ∂/∂E and primes ∂/∂r. The basis function φ_K is ψ_K with each radial factor j_l(Kr), l ≤ L, replaced inside the sphere by A u_l + B u̇_l, matched in value and slope at R, with one E for all l. Channels l > L keep j_l. Put δ = ε − E and Δ = ε^LAPW − ε.

(a) Find the leading power of δ in Δ and its coefficient.
(b) Bound the coefficient for the lowest band.
(c) Predict the slope of a log-log fit over a finite window.
(d) Evaluate for a = 7.5, R = 2.5, RK_max = 7, L = 8, at k = (2π/a)(0.5, 0.3, 0.1) and at X.
(e) What changes if channels l > L are dropped inside the sphere, or if u̇ is omitted?

**Solution**

(a) Radial identities. Differentiating (h − E)u = 0 once and twice gives

(h − E)u̇ = u,  (h − E)ü = 2u̇.

With N = ⟨u̇|u̇⟩, differentiating ⟨u|u⟩ = 1 once and twice, and N once, gives

⟨u|u̇⟩ = 0,  ⟨u|ü⟩ = −N,  ⟨u̇|ü⟩ = Ṅ/2.

Integrating by parts once, and subtracting the same relation with f and g exchanged,

⟨f|hg⟩ = ∫[f′g′r² + l(l+1)fg]dr − R²f g′,
⟨f|hg⟩ − ⟨hf|g⟩ = R²(f′g − f g′),

with the surface terms at R. For f = u̇, g = u, and h − E in place of h, the left side is 0 − 1, so R²(u̇u′ − uu̇′) = 1. The matching equations Au + Bu̇ = j_l, Au′ + Bu̇′ = K j_l′ (j_l′ with respect to its argument KR) thus have determinant −1/R² at every E, and

A = R²(K j_l′ u̇ − j_l u̇′),  B = R²(j_l u′ − K j_l′ u).

Angular factor. From e^{iK·r} = 4π Σ i^l j_l Y*_lm(K̂)Y_lm(r̂), the phases i^l cancel in a matrix element, and Σ_m Y_lm(K̂_i)Y*_lm(K̂_j) = (2l+1)P_l/4π. Each radial integral is therefore multiplied by

W_l(i,j) = 4π(2l+1) P_l(K̂_i·K̂_j)/Ω.

Sign of Δ. The φ_K are continuous with continuous slope, so they are admissible trial functions, and the min-max principle puts the n-th LAPW eigenvalue at or above the n-th exact one.

Error of the basis function. Let 0 label the K whose level ε is studied. Inside the sphere j_l(K₀r) = s_l u_l(r,ε) for a constant s_l, and u_l is analytic in E:

u(ε) = u + δu̇ + ½δ²ü + O(δ³),

with the right side at E. Matching is linear and reproduces u and u̇ exactly. It replaces ü by αu + βu̇ with the same boundary value and slope. In channel l the difference χ = φ₀ − ψ₀ is then

χ_l = −½δ² s_l w + O(δ³),  w = ü − αu − βu̇,  w(R) = w′(R) = 0.

For f = w the surface term vanishes, and (h − E)w = 2u̇ − βu. Taking g = u gives 0 = ⟨2u̇ − βu|u⟩ = −β. Taking g = u̇ gives ⟨w|u⟩ = ⟨2u̇|u̇⟩ = 2N, while directly ⟨w|u⟩ = −N − α, so α = −3N. Hence

w = ü + 3Nu,  (h − E)w = 2u̇,  ⟨w|h − E|w⟩ = 2⟨ü|u̇⟩ + 6N⟨u|u̇⟩ = Ṅ.

Since w(R) = 0, and the lowest eigenvalue of any h_l with that condition is at least (π/R)², Ṅ_l > 0 for E < (π/R)².

Matrix elements. Define M = H − εS. Because (H − ε)ψ₀ = 0, M_j0 = ⟨φ_j|(H − ε)χ⟩. For j = 0 the part ⟨ψ₀|(H − ε)χ⟩ vanishes, since χ has zero value and slope at R to all orders and the operator can be moved onto ψ₀. Writing h − ε = (h − E) − δ, the −δ costs one more order, so

M₀₀ = ⟨χ|H − ε|χ⟩ = ¼δ⁴ Σ_l W_l(0,0) s_l² Ṅ_l + O(δ⁵),
m_j = M_j0 = −½δ² Σ_l W_l(j,0) s_l ⟨A_lj u + B_lj u̇|2u̇⟩ + O(δ³) = −δ² b_j + O(δ³),
b_j = Σ_l W_l(j,0) B_lj N_l s_l.

At δ = 0 column 0 of M vanishes and ε is an exact LAPW eigenvalue.

Partitioning. The secular equation is (M − ΔS)c = 0. Put c = (1, c′), let M′ and S′ be the blocks on the other functions, σ_j = S_j0, and assume M′ invertible at δ = 0, which means that ε is not degenerate. The rows j ≠ 0 give c′ = −(M′ − ΔS′)⁻¹(m − Δσ), and row 0 becomes

M₀₀ − ΔS₀₀ − (m − Δσ)ᵀ(M′ − ΔS′)⁻¹(m − Δσ) = 0.

Here S₀₀ = ⟨ψ₀+χ|ψ₀+χ⟩ = 1 + O(δ²). Although σ is of order one, it enters as Δσᵀ M′⁻¹m = Δ·O(δ²) or with Δ², and ΔS′ enters as Δ·O(δ⁴). Therefore Δ[1 + O(δ²)] = M₀₀ − mᵀM′⁻¹m, and

Δ = C₄δ⁴ + C₅δ⁵ + O(δ⁶),
C₄ = ¼ Σ_l W_l(0,0) s_l² Ṅ_l − bᵀM′⁻¹b,

with N, B and M′ taken at E = ε. The wave function errs at order δ², and the energy, being stationary, at the square of that. The single-function term and the mixing term are of the same order. M has as many negative eigenvalues as there are LAPW levels below ε (Sylvester's law of inertia, S being positive), so bᵀM′⁻¹b ≥ 0 for the lowest band, while its sign is open for higher bands. If ε is the n-th exact level and also the n-th LAPW level at δ = 0, min-max gives Δ ≥ 0, which forces C₄ ≥ 0.

For a degenerate level the index 0 runs over p, q in the degenerate set, where S = 1 at δ = 0. The same steps give the matrix ¼ΣW_l(p,q)s_l²Ṅ_l − b_pᵀM′⁻¹b_q, whose eigenvalues are the coefficients.

(b) The exponent is exactly four only if C₄ ≠ 0. For the lowest band the single-function term is an upper bound, because the mixing term is not negative. For a lower bound, expand the normalized LAPW eigenfunction φ in the exact states: every component other than ψ₀ costs at least ε₂ − ε₁, so

Δ ≥ (ε₂ − ε₁)(1 − |⟨φ|ψ₀⟩|²) = (ε₂ − ε₁) min_λ ‖ψ₀ − λφ‖².

Keep only the sphere channels l ≤ L of the norm. There λφ lies in the span of u and u̇ whatever the cutoff, so the distance is at least that of ½δ²s_l ü from this span. Subtracting the squared projections on u and on u̇/√N, which are orthonormal,

C₄ ≥ ¼(ε₂ − ε₁) Σ_l W_l(0,0) s_l² (⟨ü|ü⟩ − N² − Ṅ²/4N).

The bracket is positive. If ü were αu + βu̇, applying h − E would give 2u̇ = βu, and applying it again 2u = 0. No number of plane waves removes the δ⁴ term. A larger cutoff enlarges the trial space at each E, so C₄ of the lowest band cannot grow with K_max.

(c) With ρ = C₅/C₄,

ln Δ = ln C₄ + 4 ln|δ| + ρδ + O(δ²).

A least-squares slope is linear in the data. If γ is the fitted slope of |δ| against ln|δ| on the same points, the fit returns 4 + ργ for δ > 0 and 4 − ργ for δ < 0. The average of Δ(δ) and Δ(−δ) contains only even powers, so its slope is 4 + O(δ²). For the same reason Σ(δ) = [Δ(δ) + Δ(−δ)]/2δ⁴ = C₄ + C₆δ² + …, and [4Σ(0.04) − Σ(0.08)]/3 cancels C₆ (Richardson extrapolation).

(d) Here (2π/a)² = 0.701839 Ry, so ε₁ = 0.35 × 0.701839 = 0.245643 Ry, and the basis has 41 functions. The numerical check builds H and S by quadrature of the gradient form and diagonalizes. It then re-evaluates H − εS in the eigenvectors found, so that errors of 10⁻¹¹ Ry survive rounding.

For band 1 the weights W s² for l = 0, 1, 2 are 0.45563, 0.15278, 0.01173, and Ṅ = 0.111405, 0.0139802, 0.00306095 Ry⁻³:

¼(0.050759 + 0.002136 + 0.000036) = 1.3233×10⁻² Ry⁻³,
C₄ = 1.3233×10⁻² − 0.6534×10⁻² = 6.699×10⁻³ Ry⁻³.

The Richardson value from diagonalization is also 6.699×10⁻³ Ry⁻³. The bounds of (b) are 2.48×10⁻⁴ and 1.32×10⁻² Ry⁻³. Within them C₄ falls through 12.39, 8.49, 6.70, 5.92 ×10⁻³ Ry⁻³ for RK_max = 3, 5, 7, 9, so the coefficient is not converged in the cutoff, although the exponent is fixed.

With ρ = −0.7375 Ry⁻¹, taken from the odd part of Δ at |δ| = 0.08 Ry, the prediction at |δ| = 0.04 Ry is

C₄δ⁴(1 + ρδ) = 1.7150×10⁻⁸ × (1 ∓ 0.0295) = 1.664×10⁻⁸, 1.766×10⁻⁸ Ry,

against 1.665×10⁻⁸ (δ > 0) and 1.766×10⁻⁸ Ry (δ < 0) from diagonalization. The end points alone give the slope ln(1.6651×10⁻⁸/6.6501×10⁻¹¹)/ln 4 = 3.984. For five logarithmically spaced points over 0.01–0.04 Ry, γ = 0.02139 Ry and ργ = −0.0158, predicting 3.9842 and 4.0158.

band  ε [Ry]  C₄ [10⁻³ Ry⁻³]  slopes δ>0, δ<0, averaged
1   0.2456  6.699  3.9842 4.0158 4.0003
2   1.0879  7.453  3.9839 4.0162 4.0003
3   1.3686  7.914  3.9832 4.0170 4.0004
4   1.6493  8.577  3.9819 4.0185 4.0006
X odd  0.7018  1.759  3.9884 4.0116 4.0002
X even 0.7018  12.49  3.9836 4.0164 4.0003

The program asserts, for every row, that the Richardson value lies within 0.2% of the formula value, the averaged slope within 0.03 of 4, and the one-sided slopes within 0.02 of 4 ± ργ. The last tolerance exceeds |ργ| itself (0.012–0.018), so that assertion alone does not separate 4 ± ργ from 4. The evidence for the bias is the printed slopes, which differ from 4 ± ργ by at most 0.0003 in all six rows. For band 4, bᵀM′⁻¹b = −1.97×10⁻³ Ry⁻³ is negative, as three negative eigenvalues of M′ allow, and C₄ = 6.603×10⁻³ + 1.974×10⁻³ exceeds the single-function term. That term is a guaranteed bound only for the lowest band.

At X the pair K = ±(2π/a)(1,0,0) has W_l(p,q) = (−1)^l W_l(p,p), so the sum of the two waves keeps only even l and the difference only odd l. The exact degeneracy is split by (12.49 − 1.76)×10⁻³ δ⁴ = 1.07×10⁻² Ry⁻³ δ⁴ at leading order, an artefact of linearization.

The power law is asymptotic. For band 1 at δ = +0.5 and −0.5 Ry the errors are 2.88×10⁻⁴ Ry (3.9 meV) and 6.02×10⁻⁴ Ry (8.2 meV), which are 31% below and 44% above C₄δ⁴ = 4.19×10⁻⁴ Ry. Fits over |δ| = 0.3–1.5 Ry give 3.45 and 4.51. In all six cases ρ is negative, so E above the level costs more than E equally far below it; that this stems from the growth of N with E is a conjecture. Of the six common energies sampled, E = 1.0 Ry has the smallest worst error over bands 1–4, namely 3.7 mRy in band 1.

(e) Dropping l > L inside makes the basis functions discontinuous at R, and the min-max bound is lost. Take the gradient form in each region. At δ = 0 the complete M₀₀ is zero, and truncation removes the sphere integrals of |∇ψ₀|² − ε|ψ₀|² for l > L. By the first integration-by-parts formula with f = g = j_l and (h − ε)j_l = 0, each equals W_l R² j_l K j_l′, so

M₀₀ = −Σ_{l>L} W_l(0,0) R² j_l(KR) K j_l′(KR).

This is negative when KR < L + 1, where these j_l are positive and still rising; band 4 has KR = 2.5 × √1.6493 = 3.21. The eigenvalue acquires a floor at δ = 0. For L = 4, 6, 8 it is −9.2×10⁻³, −5.1×10⁻⁵, −9.3×10⁻⁸ Ry, against M₀₀ = −7.2×10⁻³, −4.9×10⁻⁵, −9.3×10⁻⁸ Ry; the difference is the mixing term, because m_j no longer vanishes at δ = 0. Even at L = 8 the floor exceeds the largest linearization error of band 4 in the window, 2.3×10⁻⁸ Ry. At L = 6 the fitted slope of |Δ| is −0.001. The exponent can be read only where C₄δ⁴ is well above the floor, which at L = 12 is about 2×10⁻¹⁴ Ry in magnitude.

Without u̇ (APW at fixed E, value matching only, which needs u_l(R) ≠ 0) the first-order Taylor term is not reproduced: χ_l = −δ s_l v with v = u̇ − ηu, η = u̇(R)/u(R), v(R) = 0. The gradient form remains valid for these continuous functions. Its cross term between ψ₀ and χ vanishes and v has no surface term, both because v(R) = 0. Then ⟨v|(h − E)v⟩ = ⟨v|u⟩ = −η, so M₀₀ = −δ² ΣW s²η_l. The m_j are of order δ, and Δ is of order δ². The averaged slope for band 1 is 2.0004, with Δ/δ² = 0.276 Ry⁻¹.

Output of the numerical check

The Python program itself is not reproduced here. It printed:

```
a=7.5 bohr R=2.5 bohr RKmax=7.0 L=8 k=(0.5, 0.3, 0.1) 2pi/a; 1 Ry=13.605693 eV
Omega=105.4688 bohr^3 (2pi/a)^2=0.701839 Ry (pi/R)^2=1.57914 Ry
basis size k:41 X:40; min eig S at E=eps1: 3.660e-03
band 1, E=eps1: l, weight W A^2, N [Ry^-2], Ndot [Ry^-3], <w|w> [Ry^-4]
 0 0.45563 9.80892e-02 1.11405e-01 7.26246e-02
 1 0.15278 2.08347e-02 1.39802e-02 4.31876e-03
 2 0.01173 6.96651e-03 3.06095e-03 5.70606e-04
|chi|/d^2 band 1: formula 9.18645e-02, quadrature(d=0.02) 9.18774e-02 Ry^-2
G of bands 1-4 [2pi/a]: [[0, 0, 0], [-1, -1, -1], [-1, -1, 1], [-2, 0, 0]]
band, eps [Ry], single, mixing, C4 formula, C4 Richardson [Ry^-3]
 1 0.245643 1.3233e-02 6.5335e-03 6.69936e-03 6.69936e-03
 2 1.087850 1.1627e-02 4.1742e-03 7.45272e-03 7.45271e-03
 3 1.368585 9.4265e-03 1.5129e-03 7.91358e-03 7.91355e-03
 4 1.649321 6.6029e-03 -1.9737e-03 8.57662e-03 8.57657e-03
 Xodd 0.701839 2.9040e-03 1.1451e-03 1.75898e-03 1.75898e-03
 Xeven 0.701839 2.3427e-02 1.0934e-02 1.24935e-02 1.24935e-02
d [Ry], err bands 1-4 [Ry]
 +0.010 6.6501e-11 7.3967e-11 7.8514e-11 8.5037e-11
 +0.020 1.0562e-09 1.1746e-09 1.2464e-09 1.3491e-09
 +0.040 1.6651e-08 1.8513e-08 1.9631e-08 2.1223e-08
 -0.010 6.7490e-11 7.5092e-11 7.9764e-11 8.6506e-11
 -0.020 1.0878e-09 1.2106e-09 1.2864e-09 1.3961e-09
 -0.040 1.7664e-08 1.9665e-08 2.0912e-08 2.2729e-08
slopes, 5 points |d|=0.01-0.04 Ry; slope of |d| vs ln|d| = 0.02139 Ry
band, d>0, d<0, averaged, C5/C4 [1/Ry], predicted bias
 1 3.9842 4.0158 4.0003 -0.7375 -0.0158
 2 3.9839 4.0162 4.0003 -0.7542 -0.0161
 3 3.9832 4.0170 4.0004 -0.7899 -0.0169
 4 3.9819 4.0185 4.0006 -0.8568 -0.0183
 Xodd 3.9884 4.0116 4.0002 -0.5405 -0.0116
 Xeven 3.9836 4.0164 4.0003 -0.7650 -0.0164
common E [Ry], err bands 1-4 [mRy]
 -0.5 1.18558 13.96179 23.06283 36.11194
 +0.0 0.02032 4.54762 9.68669 17.81244
 +0.5 0.03379 0.57141 2.31074 6.08979
 +1.0 3.73478 0.00042 0.10993 0.90983
 +1.5 40.19459 0.29737 0.00262 0.00377
 +2.0 209.08778 11.89585 2.30286 0.18249
band 1 wide fit |d|=0.3-1.5 Ry: slope d>0 3.452, d<0 4.507
band 1 d=+0.5 Ry: err 2.8832e-04 Ry = 3.923 meV; C4 d^4 4.1871e-04 Ry
band 1 d=-0.5 Ry: err 6.0219e-04 Ry = 8.193 meV; C4 d^4 4.1871e-04 Ry
band 1 bounds: gap 0.84221 Ry, lower 2.4816e-04, upper 1.3233e-02 Ry^-3
 RKmax=3.0 n=3 C4 band 1 = 1.23937e-02 Ry^-3
 RKmax=5.0 n=15 C4 band 1 = 8.48980e-03 Ry^-3
 RKmax=7.0 n=41 C4 band 1 = 6.69936e-03 Ry^-3
 RKmax=9.0 n=83 C4 band 1 = 5.91773e-03 Ry^-3
truncated sphere, band 4, d=0: L, floor [Ry], surface formula M00 [Ry]
 4 -9.248e-03 -7.213e-03
 6 -5.124e-05 -4.870e-05
 8 -9.274e-08 -9.256e-08
 12 -2.287e-14 -2.350e-14
truncated L=6 band 4 slope of |err|, d=0.01-0.04 Ry: -0.0010
fixed-E APW band 1: averaged slope 2.0004, err/d^2 2.7576e-01 1/Ry
verified
```
